# Two kinetic energy densities: their difference, integrals and signs: test program

```python
# Result under test (Hartree atomic units). Orbitals phi_i, occupations f_i,
# n = sum f|phi|^2, tau_p = 1/2 sum f|grad phi|^2, tau_L = -1/2 sum f Re(phi* lap phi).
# (A) tau_p - tau_L = lap(n)/4;  Im(-phi* lap phi/2) = -div(j)/2, j = Im(phi* grad phi).
# (B) sphere of radius R: T_p(R) - T_L(R) = pi R^2 n'(R); zero for all space.
# (C) local potential v: tau_L = sum f (eps - v)|phi|^2 < 0 where v > eps_H. Tail with
#     v -> -q/r, kappa = sqrt(-2 eps_H): tau_p/n = kappa^2/2 + (kappa-q)/r + ...,
#     tau_L/n = -kappa^2/2 + q/r; for q = 0 the next term of tau_p/n is (1/2+l(l+1))/r^2.
# Nucleus: tau_L ~ Z n(0)/r. tau_W = |grad n|^2/(8n). Examples: H exact, Ne LDA.
import numpy as np
import sympy as sp
from numpy.polynomial import chebyshev as ch
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
pi = np.pi

# ---- general complex orbital, symbolic
x, y, z = sp.symbols('x y z', real=True)
xyz = (x, y, z)
lap = lambda f: sum(sp.diff(f, s, 2) for s in xyz)
a, b = sp.Function('a')(*xyz), sp.Function('b')(*xyz)
phi, phic = a + sp.I * b, a - sp.I * b
tp_s = sum(sp.diff(phi, s) * sp.diff(phic, s) for s in xyz) / 2
divj = sum(sp.diff(a * sp.diff(b, s) - b * sp.diff(a, s), s) for s in xyz)
assert sp.expand(tp_s + phic * lap(phi) / 2 - lap(a**2 + b**2) / 4 - sp.I * divj / 2) == 0

# ---- hydrogen 1s from Cartesian definitions
h1 = sp.exp(-sp.sqrt(x**2 + y**2 + z**2)) / sp.sqrt(sp.pi)
def on_ray(expr):
    f = sp.lambdify(xyz, expr, 'numpy')
    return lambda r: float(f(r / 3, 2 * r / 3, 2 * r / 3))
Hn, Hp = on_ray(h1**2), on_ray(sum(sp.diff(h1, s)**2 for s in xyz) / 2)
HL, Hq = on_ray(-h1 * lap(h1) / 2), on_ray(lap(h1**2) / 4)
shell = lambda f, r1, r2: quad(lambda r: 4 * pi * r * r * f(r), r1, r2, epsabs=1e-12, limit=200)[0]
print("H 1s: r/bohr, n/bohr^-3, tau_p, tau_L, lap(n)/4 in hartree/bohr^3")
for r in (0.5, 1.0, 2.0, 4.0):
    n = np.exp(-2 * r) / pi
    assert abs(Hp(r) - n / 2) < 1e-12 and abs(HL(r) - (1 / r - 0.5) * n) < 1e-12
    assert abs(Hq(r) - (1 - 1 / r) * n) < 1e-12
    print(f"  {r:4.1f} {Hn(r):.5e} {Hp(r):.5e} {round(HL(r), 14) + 0:+.5e} {round(Hq(r), 14) + 0:+.5e}")
r0H = brentq(HL, 1, 5)
TpH, TLH = shell(Hp, 0, 40), shell(HL, 0, 40)
assert abs(r0H - 2) < 1e-9 and abs(TpH - 0.5) < 1e-9 and abs(TLH - 0.5) < 1e-9
assert abs(shell(Hq, 0, 40)) < 1e-9
oP, oL = shell(Hp, 2, 40), shell(HL, 2, 40)
assert abs(oP - 6.5 * np.exp(-4)) < 1e-9 and abs(oL + 1.5 * np.exp(-4)) < 1e-9
iP, iL = shell(Hp, 0, 2), shell(HL, 0, 2)
assert abs(iP - iL + 8 * np.exp(-4)) < 1e-9
print(f"H zero of tau_L r0 = {r0H:.6f} bohr = {r0H*ANG:.5f} angstrom")
print(f"H T_p = {TpH:.6f}, T_L = {TLH:.6f} hartree = {TLH*EV:.4f} eV")
print(f"H r<2 bohr: T_p = {iP:.6f}, T_L = {iL:.6f}, T_p-T_L = {iP-iL:.6f} hartree")
print(f"H r>2 bohr: T_p = {oP:.6f}, T_L = {oL:.6f} hartree")
# hydrogen 2s: kappa = 1/2, q = 1
rs = sp.symbols('r', positive=True)
R2 = (1 - rs / 2) * sp.exp(-rs / 2)
ep = sp.simplify(sp.diff(R2, rs)**2 / (2 * R2**2))
eL = sp.simplify(-sp.diff(rs * R2, rs, 2) / (2 * rs * R2))
kap, q = sp.Rational(1, 2), 1
cP = sp.limit(sp.simplify(rs * (ep - kap**2 / 2)), rs, sp.oo)
cL = sp.limit(sp.simplify(rs * (eL + kap**2 / 2)), rs, sp.oo)
assert cP == kap - q and cL == q
print(f"H 2s 1/r coefficients: tau_p/n {cP}, tau_L/n {cL} hartree bohr")

# ---- neon, LDA, radial Chebyshev collocation with r = L(1+x)/(1-x+al)
Z, N, L, RMAX, XC = 10, 120, 2.0, 30.0, 'lda,vwn'
al = 2 * L / RMAX
k = np.arange(N + 1)
xk = np.cos(pi * k / N)
cc = np.where((k == 0) | (k == N), 2.0, 1.0) * (-1.0)**k
D = np.outer(cc, 1 / cc) / (xk[:, None] - xk[None, :] + np.eye(N + 1))
D -= np.diag(D.sum(axis=1))
r_of = lambda t: L * (1 + t) / (1 - t + al)
x_of = lambda r: (r * (1 + al) - L) / (r + L)
d1 = lambda t: L * (2 + al) / (1 - t + al)**2
d2 = lambda t: 2 * d1(t) / (1 - t + al)
D2 = (D @ D) / d1(xk)[:, None]**2 - (d2(xk) / d1(xk)**3)[:, None] * D
V = ch.chebvander(xk, N)
mom = np.array([2.0 / (1 - m * m) if m % 2 == 0 else 0.0 for m in range(N + 1)])
w = (np.linalg.solve(V.T, mom) * d1(xk))[1:N]
rg, A = r_of(xk)[1:N], D2[1:N, 1:N]
vxc = lambda n: np.ravel(libxc.eval_xc(XC, np.ascontiguousarray(n), spin=0, deriv=1)[1][0])
def scaled_solve(M, rhs):
    s = 1 / np.abs(M).max(axis=1)
    return np.linalg.solve(s[:, None] * M, s * rhs)
def lowest(l, count, v):
    H = -0.5 * A + np.diag(l * (l + 1) / (2 * rg**2) + v)
    ev, vec = np.linalg.eig(H)
    ok = np.where((abs(ev.imag) < 1e-6) & (ev.real > -Z * Z))[0]
    out = []
    for i in ok[np.argsort(ev.real[ok])][:count]:
        e, u = ev[i].real, vec[:, i].real
        for _ in range(2):  # inverse iteration removes round-off from the tail
            sig = e + 1e-6
            yv = scaled_solve(H - sig * np.eye(N - 1), u)
            e, u = sig + u @ u / (u @ yv), yv / np.sqrt(w @ yv**2)
        out.append((l, 2 * (2 * l + 1), e, u))
    return out
vs = (Z - 1) * (1 - np.exp(-2 * rg)) / rg
for it in range(90):
    orbs = lowest(0, 2, vs - Z / rg) + lowest(1, 1, vs - Z / rg)
    P = sum(f * u**2 for l, f, e, u in orbs)
    U = scaled_solve(A, -P / rg - D2[1:N, 0] * Z)
    vnew = U / rg + vxc(P / (4 * pi * rg**2))
    err = w @ (P * abs(vnew - vs))
    if err < 1e-9:
        break
    vs = vs + 0.4 * (vnew - vs)
assert err < 1e-7
coef = lambda inner, edge: np.linalg.solve(V, np.concatenate(([edge], inner, [0.0])))
series = [(l, f, e, coef(u, 0.0)) for l, f, e, u in orbs]
cU = coef(U, float(Z))
def fields(r):
    """n, dn/dr, tau_p, tau_L (from derivatives), sum f eps |phi|^2"""
    r = np.atleast_1d(np.asarray(r, float))
    t = x_of(r)
    res = np.zeros((5, r.size))
    for l, f, e, c in series:
        u, ux, uxx = ch.chebval(t, c), ch.chebval(t, ch.chebder(c)), ch.chebval(t, ch.chebder(c, 2))
        u1, u2 = ux / d1(t), uxx / d1(t)**2 - d2(t) / d1(t)**3 * ux
        g, ang = u1 - u / r, l * (l + 1) / r**2
        res += f / (4 * pi * r**2) * np.array(
            [u * u, 2 * u * g, (g * g + ang * u * u) / 2, -u * (u2 - ang * u) / 2, e * u * u])
    return res
def vks(r):
    r = np.atleast_1d(np.asarray(r, float))
    return (ch.chebval(x_of(r), cU) - Z) / r + vxc(fields(r)[0])
second = lambda g, h: (-g(2 * h) + 16 * g(h) - 30 * g(0.0) + 16 * g(-h) - g(-2 * h)) / (12 * h * h)
lap_fd = lambda r: second(lambda s: (r + s) * fields(r + s)[0, 0], 0.004 * r) / r
eH = series[2][2]
kappa = np.sqrt(-2 * eH)
print(f"Ne LDA (Slater+VWN): Z = {Z}, {N+1} nodes, box {RMAX:.0f} bohr")
print("Ne eps 1s,2s,2p = %.5f %.5f %.5f hartree" % tuple(s[2] for s in series))
print(f"Ne kappa = {kappa:.5f} 1/bohr, kappa^2/2 = {kappa**2/2:.5f} hartree")
print("Ne: r/bohr, n/bohr^-3, tau_p, tau_L, lap(n)/4 in hartree/bohr^3")
for r in (0.1, 0.3, 0.5, 1.0, 2.0, 4.0, 8.0, 12.0):
    n, dn, tp, tL, en = fields(r)[:, 0]
    lq = lap_fd(r) / 4
    assert abs(tp - tL - lq) < 2e-5 * (tp + abs(tL))
    assert abs(tL - (en - vks(r)[0] * n)) < 1e-4 * (tp + abs(tL))
    print(f"  {r:4.1f} {n:.5e} {tp:.5e} {tL:+.5e} {lq:+.5e}")
gx, gw = np.polynomial.legendre.leggauss(260)
def integ(r1, r2):
    x1, x2 = x_of(r1), x_of(r2)
    t = x1 + (x2 - x1) * (gx + 1) / 2
    return fields(r_of(t)) @ (gw * (x2 - x1) / 2 * d1(t) * 4 * pi * r_of(t)**2)
tot = integ(0.0, RMAX)
assert abs(tot[0] - Z) < 1e-7 and abs(tot[2] - tot[3]) < 1e-6
print(f"Ne T_p = {tot[2]:.5f}, T_L = {tot[3]:.5f} hartree = {tot[3]*EV:.2f} eV")
for R in (0.5, 1.0, 2.0):
    s, h = integ(0.0, R), 1e-3
    nf = lambda d: fields(R + d)[0, 0]
    dn = (-nf(2 * h) + 8 * nf(h) - 8 * nf(-h) + nf(-2 * h)) / (12 * h)
    assert abs(s[2] - s[3] - pi * R * R * dn) < 1e-6 and dn < 0
    print(f"Ne r<{R} bohr: T_p {s[2]:.5f}, T_L {s[3]:.5f}, pi R^2 n' {pi*R*R*dn:.5f} hartree")
scan = np.geomspace(0.005, 12.0, 1500)
F = fields(scan)
flips = np.where(np.sign(F[3, 1:]) != np.sign(F[3, :-1]))[0]
r0 = brentq(lambda r: fields(r)[3, 0], scan[flips[-1]], scan[flips[-1] + 1])
rt = brentq(lambda r: vks(r)[0] - eH, 0.5, 6.0)
assert r0 < rt and np.all(F[3, scan > r0] < 0) and np.all(vks(scan[scan > rt]) > eH)
assert np.all(F[2] > 0) and np.all(F[2] >= F[1]**2 / (8 * F[0]))
print(f"Ne sign changes of tau_L in 0.005-12 bohr: {len(flips)}")
print(f"Ne outermost zero r0 = {r0:.4f} bohr = {r0*ANG:.4f} angstrom")
print(f"Ne turning radius r_t = {rt:.4f} bohr")
s = integ(r0, RMAX)
print(f"Ne r>r0: electrons {s[0]:.4f}, T_p {s[2]:.5f}, T_L {s[3]:.5f} hartree")
r = 12.0
n, dn, tp, tL, en = fields(r)[:, 0]
c2, pauli = r * r * (tp / n - kappa**2 / 2 - kappa / r), r * r * (tp - dn * dn / (8 * n)) / n
# tolerances cover the residual LDA potential (about 1e-4 hartree) at this radius
assert abs(tL / n - eH) < 1e-3 and abs(c2 - 2.5) < 0.1 and abs(pauli - 1) < 1e-2
print(f"Ne r=12 bohr: tau_p/n {tp/n:.5f}, tau_L/n {tL/n:.5f}, v {vks(r)[0]:.1e} hartree")
print(f"Ne r=12 bohr: kappa/r {kappa/r:.5f} hartree, ratio tau_L/tau_p {tL/tp:.4f}")
print(f"Ne r=12 bohr: 1/r^2 coefficient {c2:.3f}, r^2(tau_p-tau_W)/n {pauli:.4f} hartree bohr^2")
f1, f2 = fields(1e-4)[:, 0], fields(2e-4)[:, 0]
assert abs(1e-4 * f1[3] / (Z * f1[0]) - 1) < 2e-3 and abs(f1[2] / f2[2] - 1) < 1e-2
print(f"Ne r=1e-4 bohr: n {f1[0]:.2f} bohr^-3, r tau_L/(Z n) {1e-4*f1[3]/(Z*f1[0]):.5f}")
print(f"Ne r=1e-4 bohr: tau_p {f1[2]:.4e}, tau_L {f1[3]:.4e} hartree/bohr^3")

# ---- neon again: even-tempered Gaussians, Cartesian derivatives, analytic integrals
basis = [[0, [0.05 * 2.0**i, 1.0]] for i in range(24)] + [[1, [0.05 * 2.0**i, 1.0]] for i in range(15)]
mol = gto.M(atom='Ne 0 0 0', basis={'Ne': basis}, unit='Bohr', verbose=0)
mf = dft.RKS(mol)
mf.xc, mf.init_guess, mf.chkfile, mf.conv_tol, mf.max_cycle = XC, '1e', None, 1e-9, 100
mf.grids.atom_grid, mf.grids.prune = (200, 50), None
mf.kernel()
assert mf.converged
C = mf.mo_coeff[:, mf.mo_occ > 0]
Tg = float(np.sum(mf.make_rdm1() * mol.intor('int1e_kin')))
def gauss(p):
    m = dft.numint.eval_ao(mol, np.array([p], float), deriv=2)[:, 0, :] @ C
    return 2 * m[0] @ m[0], float(np.sum(m[1:4]**2)), -m[0] @ (m[4] + m[7] + m[9])
ray = np.array([1.0, 2.0, 2.0]) / 3
for r in (0.1, 0.5, 1.5, 3.0, 5.0):
    n, tp, tL = gauss(r * ray)
    lq = sum(second(lambda d: gauss(r * ray + d * e)[0], 2e-3) for e in np.eye(3)) / 4
    assert abs(tp - tL - lq) < 1e-5 * (tp + abs(tL))
    assert (tL < 0) == (r > r0)
    if r < 4:  # tolerances reflect basis incompleteness
        ref = fields(r)[:, 0]
        assert abs(tp / ref[2] - 1) < 5e-3 and abs(tL - ref[3]) < 2e-2 * (ref[2] + abs(ref[3]))
r0g = brentq(lambda r: gauss(r * ray)[2], r0 - 0.3, r0 + 0.3)
assert abs(Tg - tot[2]) < 5e-3 and abs(mf.mo_energy[4] - eH) < 5e-4 and abs(r0g - r0) < 0.03
print(f"Ne Gaussian 24s15p: T = {Tg:.4f}, eps_2p = {mf.mo_energy[4]:.5f} hartree")
print(f"Ne Gaussian 24s15p: r0 = {r0g:.4f} bohr")
print("done: every assertion held")
```

Running it gives:

```
H 1s: r/bohr, n/bohr^-3, tau_p, tau_L, lap(n)/4 in hartree/bohr^3
   0.5 1.17100e-01 5.85498e-02 +1.75649e-01 -1.17100e-01
   1.0 4.30786e-02 2.15393e-02 +2.15393e-02 +0.00000e+00
   2.0 5.83005e-03 2.91502e-03 +0.00000e+00 +2.91502e-03
   4.0 1.06781e-04 5.33905e-05 -2.66953e-05 +8.00858e-05
H zero of tau_L r0 = 2.000000 bohr = 1.05835 angstrom
H T_p = 0.500000, T_L = 0.500000 hartree = 13.6057 eV
H r<2 bohr: T_p = 0.380948, T_L = 0.527473, T_p-T_L = -0.146525 hartree
H r>2 bohr: T_p = 0.119052, T_L = -0.027473 hartree
H 2s 1/r coefficients: tau_p/n -1/2, tau_L/n 1 hartree bohr
Ne LDA (Slater+VWN): Z = 10, 121 nodes, box 30 bohr
Ne eps 1s,2s,2p = -30.30585 -1.32281 -0.49803 hartree
Ne kappa = 0.99803 1/bohr, kappa^2/2 = 0.49803 hartree
Ne: r/bohr, n/bohr^-3, tau_p, tau_L, lap(n)/4 in hartree/bohr^3
   0.1 8.60203e+01 4.28875e+03 +4.30976e+03 -2.10114e+01
   0.3 4.67384e+00 1.16169e+02 +2.42594e+01 +9.19092e+01
   0.5 2.28278e+00 1.03570e+01 +1.38101e+01 -3.45317e+00
   1.0 4.50148e-01 1.01249e+00 +4.21326e-01 +5.91161e-01
   2.0 1.65447e-02 2.31139e-02 -4.77428e-03 +2.78882e-02
   4.0 6.87549e-05 5.96647e-05 -3.12904e-05 +9.09551e-05
   8.0 5.17881e-09 3.41581e-09 -2.56418e-09 +5.97999e-09
  12.0 7.31333e-13 4.37669e-13 -3.64108e-13 +8.01776e-13
Ne T_p = 127.73867, T_L = 127.73867 hartree = 3475.95 eV
Ne r<0.5 bohr: T_p 112.02035, T_L 116.78876, pi R^2 n' -4.76840 hartree
Ne r<1.0 bohr: T_p 122.28797, T_L 127.24120, pi R^2 n' -4.95324 hartree
Ne r<2.0 bohr: T_p 127.24860, T_L 127.88401, pi R^2 n' -0.63541 hartree
Ne sign changes of tau_L in 0.005-12 bohr: 1
Ne outermost zero r0 = 1.4590 bohr = 0.7721 angstrom
Ne turning radius r_t = 1.6761 bohr
Ne r>r0: electrons 1.2254, T_p 1.80412, T_L -0.26765 hartree
Ne r=12 bohr: tau_p/n 0.59845, tau_L/n -0.49787, v -1.7e-04 hartree
Ne r=12 bohr: kappa/r 0.08317 hartree, ratio tau_L/tau_p -0.8319
Ne r=12 bohr: 1/r^2 coefficient 2.484, r^2(tau_p-tau_W)/n 1.0000 hartree bohr^2
Ne r=1e-4 bohr: n 613.30 bohr^-3, r tau_L/(Z n) 0.99949
Ne r=1e-4 bohr: tau_p 3.1255e+04, tau_L 6.1299e+07 hartree/bohr^3
Ne Gaussian 24s15p: T = 127.7386, eps_2p = -0.49803 hartree
Ne Gaussian 24s15p: r0 = 1.4611 bohr
done: every assertion held
```
